# Square-root softening of the zone-centre mode in a shell-model chain

## The numbers to be explained

In a chain of cations (90 u) and polarizable oxygen anions (16 u), lowering the spring that ties each anion's shell to its core from 20 to 5 N/m lowers the zone-centre optical energy from 18.7 to 9.7 meV. A factor of four in the spring gives a factor of 1.93 in the energy. Lowering the spring from 1 to 0.1 N/m gives a factor of 3.16, which is \(\sqrt{10}\) to the digits shown. The other springs and the masses are held fixed. The frequency thus approaches a square-root law, and the deviation at larger spring constants has a simple form.

## Model and elimination of the shell

Cell \(n\), of length \(a\), holds a rigid cation of mass \(M_1\) and displacement \(u_n\), and an anion core of mass \(M_2\) and displacement \(v_n\). The anion's massless shell has displacement \(s_n\) and lies between cations \(n\) and \(n+1\). All displacements are along the chain. A spring \(k>0\) joins shell and core, a spring \(f>0\) joins the shell to each neighbouring cation, and a spring \(f'\ge 0\) joins neighbouring cores. The energy is harmonic:

\[
\Phi=\tfrac12\sum_n\left[k(v_n-s_n)^2+f(u_n-s_n)^2+f(u_{n+1}-s_n)^2+f'(v_n-v_{n+1})^2\right].
\]

A body without mass cannot carry a net force, so \(\partial\Phi/\partial s_n=0\) at each instant:

\[
k(v_n-s_n)+f(u_n+u_{n+1}-2s_n)=0,\qquad
s_n=\frac{kv_n+f(u_n+u_{n+1})}{k+2f}.
\]

The second derivative of \(\Phi\) with respect to \(s_n\) is \(k+2f\). It must be positive for this to be a minimum.

To substitute \(s_n\) back, consider one shell joined to points \(x_i\) by springs \(c_i\), with \(S=\sum_i c_i\). At \(s=\sum_i c_ix_i/S\) the energy is

\[
\tfrac12\sum_i c_i(x_i-s)^2=\frac1{2S}\Big[S\sum_i c_ix_i^2-\Big(\sum_i c_ix_i\Big)^2\Big]
=\frac1{2S}\sum_{i<j}c_ic_j(x_i-x_j)^2 .
\]

In the last step, the coefficient of \(x_i^2\) is \(c_i(S-c_i)=\sum_{j\ne i}c_ic_j\), and that of \(x_ix_j\) is \(-2c_ic_j\). Each pair of points is therefore left joined by a spring \(c_ic_j/S\). Here these are

\[
\alpha=\frac{fk}{k+2f}\ \text{(cation–core)},\qquad
\beta=\frac{f^2}{k+2f}\ \text{(cation–cation)}.
\]

For \(f=100\) and \(k=20\) N/m, \(\alpha=2000/220=9.09\) N/m and \(\beta=10000/220=45.5\) N/m. The second spring does not affect the zone-centre frequency, but it is needed at other wavevectors.

## The zone-centre frequency

The equations of motion are

\[
M_1\ddot u_n=-\alpha(2u_n-v_n-v_{n-1})-\beta(2u_n-u_{n+1}-u_{n-1}),
\]
\[
M_2\ddot v_n=-\alpha(2v_n-u_n-u_{n+1})-f'(2v_n-v_{n+1}-v_{n-1}).
\]

Insert \(u_n=Ue^{i(qna-\omega t)}\) and \(v_n=Ve^{i[q(n+1/2)a-\omega t]}\). The half-cell phase makes the coupling real. With \(c=\cos(qa/2)\) and \(2-2\cos qa=4(1-c^2)\),

\[
M_1\omega^2U=[2\alpha+4\beta(1-c^2)]U-2\alpha c\,V,
\]
\[
M_2\omega^2V=-2\alpha c\,U+[2\alpha+4f'(1-c^2)]V.
\]

At \(q=0\), \(c=1\), so \(\beta\) and \(f'\) drop out: like ions move together and do not strain the springs between them. With \(K=2\alpha\),

\[
M_1\omega^2U=K(U-V),\qquad M_2\omega^2V=-K(U-V).
\]

Adding the two gives \(\omega^2(M_1U+M_2V)=0\). One solution is the translation \(U=V\), \(\omega=0\); the other keeps the centre of mass at rest. For the latter, divide each equation by its mass and subtract:

\[
\omega^2(U-V)=K\left(\frac1{M_1}+\frac1{M_2}\right)(U-V).
\]

With \(\mu=M_1M_2/(M_1+M_2)\), the result is

\[
\boxed{\;\mu\omega^2=K=\frac{2fk}{2f+k},\qquad
\omega=\sqrt{\frac k\mu}\left(1+\frac{k}{2f}\right)^{-1/2}\;}
\]

The core is tied to the cations by \(k\) in series with \(2f\), and the weaker spring controls the result. For \(k\ll2f\), expansion of the bracket gives \(\omega\simeq\sqrt{k/\mu}\,(1-k/4f)\), which vanishes as \(\sqrt k\). For \(k\gg2f\), the shell is locked to its core, and \(\omega\to\sqrt{2f/\mu}\) no longer depends on \(k\).

The local exponent shows the passage between these limits. Since \(\ln\omega=\tfrac12\ln k-\tfrac12\ln(1+k/2f)+\text{const}\),

\[
\frac{d\ln\omega}{d\ln k}=\frac12\left[1-\frac{k/2f}{1+k/2f}\right]=\frac{1}{2(1+k/2f)}.
\]

At \(q=0\) the shell sits at \(s=(kV+2fU)/(k+2f)\). The weight of the cation displacement is 0.909 at \(k=20\) N/m and 0.9995 at 0.1 N/m. In the soft limit the shell thus moves with the cations, and the core moves against both.

If \(-2f<k<0\), the shell still has a stable position but \(K<0\). Then \(\omega^2<0\), and the undistorted lattice is unstable.

## Worked values

The reduced mass is \(90\times16/106=13.585\) u, or \(2.256\times10^{-26}\) kg. For \(k=20\) N/m,

\[
K=\frac{200\times20}{220}=18.18\ \text{N/m},\qquad
\hbar\omega=\hbar\sqrt{K/\mu}=18.7\ \text{meV}\quad(4.52\ \text{THz}).
\]

With \(f=100\) N/m throughout:

| \(k\) (N/m) | \(\hbar\omega\) (meV) | \(\hbar\sqrt{k/\mu}\) (meV) | exponent |
|---:|---:|---:|---:|
| 40 | 25.3 | 27.7 | 0.417 |
| 20 | 18.7 | 19.6 | 0.455 |
| 5 | 9.68 | 9.80 | 0.488 |
| 1 | 4.37 | 4.38 | 0.498 |
| 0.1 | 1.385 | 1.386 | 0.500 |

At \(k=20\) N/m the limiting law lies 5% above the full result.

## What softens away from the zone centre

The lowest eigenvalue of a symmetric matrix cannot exceed any of its diagonal elements. With \(f'=0\), the mass-weighted core element is \(K/M_2\), so at every \(q\) the lower branch obeys \(\omega^2\le K/M_2<k/M_2\). The whole branch collapses as \(k\to0\), because nothing else then holds the cores. At \(k=0.1\) N/m its highest energy, from diagonalizing an eight-cell ring, is 1.28 meV, reached at the zone boundary. This branch is acoustic at \(q=0\). The zone-centre optical mode, at 1.385 meV, starts the upper branch, which rises to 24 meV as it becomes cation motion, while the soft core motion passes to the lower branch.

A core–core spring removes this collapse at finite \(q\). At the zone boundary \(c=0\), the core motion decouples and

\[
M_2\omega^2=K+4f'.
\]

With \(f'=5\) N/m this mode lies at 25.0 meV for \(k=20\) N/m and at 18.1 meV for \(k=0.1\) N/m, while the zone-centre energy falls to 1.4 meV. An implementation meant to describe a zone-centre instability therefore needs \(f'\) or an equivalent coupling, although \(f'\) is absent from the boxed result.

## Coulomb forces move the threshold

The chain has no long-range forces, and in an ionic crystal these are large. Consider a cubic diatomic crystal at long wavelength, with retardation neglected. Let cation, core and shell carry charges \(Ze\), \(Xe\) and \(Ye\), with \(X+Y+Z=0\), in a cell of volume \(\Omega\). The bare springs are \(F\) (all cations to one shell, replacing \(2f\)) and \(\tilde k\) (core to shell).

The polarization is \(P=ep/\Omega\), with \(p=Zu+Xv+Ys\). To find the field at an ion, draw a sphere around it. The dipoles inside cancel by cubic symmetry, and the charge on the sphere's surface gives

\[
\frac{P}{4\pi\varepsilon_0}\int\cos^2\theta\,d\Omega_\theta=\frac{P}{3\varepsilon_0},
\]

where \(d\Omega_\theta\) is the element of solid angle. A transverse wave has no macroscopic field. A longitudinal wave adds \(-P/\varepsilon_0\), for a total of \(-2P/3\varepsilon_0\).

In the transverse case the force on charge \(q_ie\) is \(Cq_ip\), with \(C=e^2/(3\varepsilon_0\Omega)\), and the energy is \(-\tfrac12Cp^2\). Let \(w=u-v\) and \(b=v-s\). Then \(u-s=b+w\), and neutrality gives \(p=Z(b+w)+Xb=Zw-Yb\). The energy per cell is

\[
\Phi=\tfrac12F(b+w)^2+\tfrac12\tilde kb^2-\tfrac12C(Zw-Yb)^2 .
\]

Setting \(\partial\Phi/\partial b=0\) gives \(b=-(F+CYZ)w/S\), where now \(S=F+\tilde k-CY^2\) must be positive. Substitution leaves \(\Phi=\tfrac12Kw^2\) with

\[
K=\frac{(F-CZ^2)(F+\tilde k-CY^2)-(F+CYZ)^2}{S}.
\]

In the numerator, the terms \(F^2\) and \(C^2Y^2Z^2\) cancel. The terms in \(FC\) combine to \(-FC(Y+Z)^2=-FCX^2\). Hence

\[
K=\frac{A\tilde k-FCX^2}{S}=\frac{A(\tilde k-k_c)}{(\tilde k-k_c)+B},
\]
\[
A=F-CZ^2,\quad k_c=\frac{FCX^2}{A},\quad B=F+k_c-CY^2 .
\]

Now define \(\kappa=(A/B)(\tilde k-k_c)\), for \(A,B>0\). Putting \(\tilde k-k_c=B\kappa/A\) into \(K\) gives

\[
K=\frac{A\kappa}{A+\kappa}.
\]

This is the chain result with \(2f\to A\) and \(k\to\kappa\). At the zone centre the square-root law survives in this harmonic model, but the zero moves from \(\tilde k=0\) to \(\tilde k=k_c\). The chain's constants must be read as effective zone-centre constants. A bare core–shell spring from a shell-model potential should not be inserted in the boxed formula.

Take \(\Omega=0.03\) nm³ and \((Z,X,Y)=(2,1,-3)\), so that \(C=32.2\) N/m. Requiring \(A=200\) N/m gives

\[
F=200+4C=328.9,\quad k_c=\frac{328.9\times32.2}{200}=53.0,\quad B=91.9\ \text{N/m}.
\]

The effective value \(\kappa=20\) N/m then corresponds to \(\tilde k=53.0+20\times91.9/200=62.2\) N/m, which is 17% above threshold. For \(\kappa=1\) N/m the margin is 0.9%, so an error of 1% in \(k_c\) exceeds the whole distance to the zone-centre instability. Bare parameters must be correspondingly accurate.

This threshold concerns long wavelengths only. In a rocksalt lattice with these charges, held in static equilibrium by nearest-neighbour cation–shell springs alone, modes at the zone boundary (for example at X) are already unstable at \(\kappa=20\) N/m. A crystal in which the zone-centre mode softens first needs further short-range forces, so the numbers here illustrate the shift of the threshold and are not a complete potential.

## Permittivity and the longitudinal mode

In a static macroscopic field \(E\), each charge feels \(Cp+eE\) per unit of \(q_i\). Force balance on cation and core gives \(F(u-s)=Z(Cp+eE)\) and \(\tilde k(v-s)=X(Cp+eE)\). With \(G=Z^2/F+X^2/\tilde k\), this means \(p=G(Cp+eE)\), and

\[
\varepsilon=1+\frac{ep}{\varepsilon_0\Omega E}=1+\frac{3CG}{1-CG},\qquad
1-CG=\frac AF\left(1-\frac{k_c}{\tilde k}\right).
\]

The permittivity diverges as \(1/(\tilde k-k_c)\), hence as \(\omega^{-2}\) near threshold. With \(F\) and the charges fixed, it is 31 at \(\kappa=20\), 117 at \(\kappa=5\) and 572 at \(\kappa=1\) N/m.

For the longitudinal mode, replace \(C\) by \(-2C\) in \(K=(F\tilde k-CZ^2\tilde k-FCX^2)/S\), including the \(C\) in \(S\):

\[
K_L=\frac{F\tilde k+2C(Z^2\tilde k+FX^2)}{F+\tilde k+2CY^2}.
\]

All terms are positive, so this mode does not soften to zero at \(k_c\). Its energy changes from 33.8 to 32.4 meV as \(\kappa\) falls from 20 to 1 N/m.

## Shell mass and thermal motion

Suppose the shell has mass \(m_s\). For unit relative displacement, \(U=M_2/(M_1+M_2)=0.151\) and \(V=-0.849\), so at \(k=20\) N/m

\[
s=\frac{20(-0.849)+200(0.151)}{220}=0.060 .
\]

The inertia rises from \(\mu\) to \(\mu+m_ss^2\) at unchanged potential energy. To first order, the relative frequency shift is \(-m_ss^2/2\mu\). For eight electron masses this is \(-6\times10^{-7}\). The value is so small because \(s\) nearly cancels in the uncharged chain. In the Coulomb model at \(\kappa=20\) N/m, \(s=0.49\) and the shift is \(-4\times10^{-5}\). Both are negligible.

Anharmonicity matters more as \(K\) falls, because the thermal displacements grow. To estimate its effect, add a core–shell energy \(\tfrac14gb^4\) per cell to the effective chain, with the round value \(g=2\times10^4\) N/m per nm², and treat \(w\) as one classical coordinate. A harmonic coordinate has \(\langle w^2\rangle=k_BT/K\), so define the thermal stiffness as \(K_T=k_BT/\langle w^2\rangle\). At \(k=0\) and for very stiff \(f\), \(w=-b\). With \(y=gb^4/4k_BT\),

\[
\langle w^2\rangle=2\sqrt{\frac{k_BT}{g}}\,
\frac{\int_0^\infty y^{-1/4}e^{-y}dy}{\int_0^\infty y^{-3/4}e^{-y}dy}
=2\sqrt{\frac{k_BT}{g}}\,\frac{\Gamma(3/4)}{\Gamma(1/4)},
\]
\[
K_T=\tfrac12\sqrt{gk_BT}\;\frac{\Gamma(1/4)}{\Gamma(3/4)}=13.5\ \text{N/m at 300 K}.
\]

For \(f=100\) N/m the shell balance becomes \(2f(u-s)+kb+gb^3=0\). Numerical integration over the Boltzmann distribution then gives \(K_T=12.1\) N/m at \(k=0\), equivalent to 15.2 meV instead of zero. At \(k=20\) N/m it gives 23.8 N/m and 21.4 meV, 14% above the harmonic energy. These energies translate a mean-square displacement into a frequency; they are not computed spectral lines. The one-coordinate estimate also omits correlations between cells. In the chain, those caused by \(f'\) lower the stiffening. For very stiff \(f\) and \(k=0\), a transfer-integral solution of the chain of cores gives a \(q=0\) stiffness of 10.8 N/m for \(f'=5\) N/m and about 6 N/m for \(f'=50\) N/m, against 13.5 N/m for \(f'=0\). Conversely, the same \(g\) placed on the bare \(b\) of the Coulomb model gives \(K_T=23.6\) N/m, or 21 meV, at \(\tilde k=k_c\).

Classical statistics are adequate here. For a harmonic mode the quantum \(\langle w^2\rangle\) exceeds the classical one by the factor \(x\coth x\), with \(x=\hbar\omega/2k_BT\). This is 1.04 for 18.7 meV at 300 K.

## Relation to a high-permittivity oxide

The mode energy and static permittivity at \(k=20\) N/m are of the size found in tetragonal zirconia, which has a low polar mode near 20 meV and a permittivity of some tens. This agreement does not show that the mechanism is the same. The model has one anion per cation and cubic symmetry, whereas zirconia has two anions per cation and its tetragonal form is anisotropic. With the ions clamped, the shells alone give \(1+3CY^2/S=9.6\), about twice the electronic permittivity of zirconia, so the chosen shell is too polarizable. The Born charge also has the wrong sign. At \(\kappa=20\) N/m, \(b=-1.34w\), so \(p=Zw-Yb=-2.02w\). The cation's Born charge is negative in the model, whereas that of Zr in zirconia is large and positive. The permittivity depends only on the square of this charge and does not reveal the sign. At 300 K the harmonic assumption fails as \(k\to0\): for the assumed \(g\), the one-coordinate estimate gives an energy scale near 15 meV instead of zero, and the variants considered above span roughly 11 to 21 meV. Extrapolating the square-root law to a very large room-temperature permittivity is therefore justified only where \(K\) is well above the thermal stiffening.
